**Crank-Nicolson and backward Euler as imaginary-time ground-state solvers**

For a Hamiltonian matrix with lowest and highest eigenvalues E0 and Etop, reference energy S < E0 and step tau, Crank-Nicolson selects the ground state only if tau < tau_c = 2/sqrt((E0−S)(Etop−S)); above tau_c it selects the top state. Backward Euler selects the ground state at every step size when S < E0. The program builds the one-step matrices, diagonalizes them, and asserts the selected state, tau_c and the Crank-Nicolson step with the fastest asymptotic convergence for a box and for a second potential. It also asserts that Crank-Nicolson equals twice a backward-Euler half step minus the identity, and that the backward-Euler energy does not rise in the runs made. In the box at tau = 4 atomic units, above tau_c = 3.196, the Crank-Nicolson energy first comes close to E0 and then climbs to Etop, with the top state overtaking the ground state at step 142, as predicted from the initial amplitudes. Three grids show tau_c shrinking in proportion to the spacing, while the asymptotic number of Crank-Nicolson steps per digit, at S = 0 and the step that minimizes it, roughly doubles with each halving. Further cases place S at E0, between the two lowest levels, and above the first excited level E1, where both methods select E1 at the step tested.

## Verification by program

```python
# RESULT UNDER TEST
# Imaginary-time stepping of d(psi)/d(tau) = -(H - S) psi, with S below the
# ground energy E0.  Crank-Nicolson (CN) selects the ground state only for
#   tau < tau_c = 2 / sqrt((E0 - S)(Etop - S)),
# and the TOP state for larger steps, although it is stable for every step.
# Backward Euler (BE) selects the ground state for every step.
# Symbols: H grid Hamiltonian, S reference energy, tau step, h grid spacing,
# L box length, E eigenvalues of H.  Hartree atomic units throughout.
# "Contraction" = second largest / largest |eigenvalue| of one step.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
L = 10.0


def hamiltonian(n_intervals, potential=None):
    h = L / n_intervals
    n = n_intervals - 1
    x = h * np.arange(1, n_intervals)
    H = (np.eye(n) - 0.5 * np.eye(n, k=1) - 0.5 * np.eye(n, k=-1)) / h**2
    if potential is not None:
        H = H + np.diag(potential(x))
    return x, H


def cn_step(H, S, tau):
    one = np.eye(len(H))
    A = H - S * one
    return np.linalg.solve(one + 0.5 * tau * A, one - 0.5 * tau * A)


def be_step(H, S, tau):
    one = np.eye(len(H))
    return np.linalg.solve(one + tau * (H - S * one), one)


def winner_and_contraction(H, P):
    # energy of the state selected by repeated application of P
    values, vectors = np.linalg.eigh(0.5 * (P + P.T))
    order = np.argsort(-np.abs(values))
    v = vectors[:, order[0]]
    return v @ H @ v, abs(values[order[1]] / values[order[0]])


def measured_critical_step(H, S):
    E = np.linalg.eigvalsh(H)
    middle = 0.5 * (E[0] + E[-1])
    low, high = 1e-2, 1e2
    assert winner_and_contraction(H, cn_step(H, S, low))[0] < middle
    assert winner_and_contraction(H, cn_step(H, S, high))[0] > middle
    for _ in range(45):
        mid = np.sqrt(low * high)
        if winner_and_contraction(H, cn_step(H, S, mid))[0] < middle:
            low = mid
        else:
            high = mid
    return np.sqrt(low * high)


def measured_best_step(H, S, tau_c):
    found = minimize_scalar(
        lambda t: winner_and_contraction(H, cn_step(H, S, t))[1],
        bounds=(0.02 * tau_c, 0.999 * tau_c), method="bounded",
        options={"xatol": 1e-8})
    return found.x, found.fun


def evolve(H, P, start, steps):
    psi = start / np.linalg.norm(start)
    history = [psi]
    for _ in range(steps):
        psi = P @ psi
        psi = psi / np.linalg.norm(psi)
        history.append(psi)
    history = np.array(history)
    energies = np.sum((history @ H) * history, axis=1)
    return history, energies


# ---------- the box example ----------
x, H = hamiltonian(20)
h = x[0]
E, V = np.linalg.eigh(H)
S, tau = 0.0, 4.0
print(f"box length {L:.1f} bohr, spacing {h:.2f} bohr, {len(x)} points")
print(f"reference energy S = {S:.1f} hartree")
print(f"E0 = {E[0]:.6f} hartree = {E[0]*HARTREE_EV:.4f} eV")
print(f"E1 = {E[1]:.6f} hartree")
print(f"E below top = {E[-2]:.6f} hartree")
print(f"Etop = {E[-1]:.6f} hartree = {E[-1]*HARTREE_EV:.3f} eV")

# eigenfactors of the actual step matrices against the scalar formulas
C, B = cn_step(H, S, tau), be_step(H, S, tau)
cn_factor = np.diag(V.T @ C @ V)
be_factor = np.diag(V.T @ B @ V)
xs = tau * (E - S)
assert np.allclose(cn_factor, (1 - xs / 2) / (1 + xs / 2), atol=1e-11)
assert np.allclose(be_factor, 1 / (1 + xs), atol=1e-11)
print(f"factors at tau = {tau:.1f} a.u.: x, CN, BE, exact exp(-x)")
for name, i in (("E0", 0), ("E1", 1), ("below top", -2), ("top", -1)):
    print(f"  {name}: {xs[i]:.4f}, {cn_factor[i]:.5f}, "
          f"{be_factor[i]:.5f}, {np.exp(-xs[i]):.2e}")

# CN is twice a BE half step minus the identity; huge steps only flip the sign
one = np.eye(len(H))
assert np.allclose(C, 2 * be_step(H, S, tau / 2) - one, atol=1e-11)
flip_error = np.linalg.norm(cn_step(H, S, 1e6) + one, 2)
assert abs(flip_error / (4 / (1e6 * (E[0] - S))) - 1) < 1e-3

# with S below E0, only the two ends of the spectrum can win with CN, and
# BE always finds E0
def other_potential(y):
    return 0.2 * y + np.cos(y)

H2 = hamiltonian(24, other_potential)[1]
E2 = np.linalg.eigvalsh(H2)
S2 = E2[0] - 0.3
for matrix, levels, shift in ((H, E, S), (H2, E2, S2)):
    limit = 2 / np.sqrt((levels[0] - shift) * (levels[-1] - shift))
    for t in np.geomspace(0.05, 500, 24):
        e_cn = winner_and_contraction(matrix, cn_step(matrix, shift, t))[0]
        e_be = winner_and_contraction(matrix, be_step(matrix, shift, t))[0]
        expected = levels[0] if t < limit else levels[-1]
        assert abs(e_cn - expected) < 1e-6
        assert abs(e_be - levels[0]) < 1e-6
    t_c = measured_critical_step(matrix, shift)
    assert abs(t_c / limit - 1) < 1e-7
    t_best = measured_best_step(matrix, shift, t_c)[0]
    best_formula = 2 / np.sqrt((levels[1] - shift) * (levels[-1] - shift))
    assert abs(t_best / best_formula - 1) < 1e-4
print(f"second potential: S = {S2:.4f} hartree, E0 = {E2[0]:.4f} hartree")
print(f"  critical step measured {t_c:.5f}, formula {limit:.5f} a.u.")

# ---------- time histories from a smooth start ----------
start = x * (L - x)**2
n_long = 8000
history, energy = evolve(H, C, start, n_long)
amplitudes = np.abs(history @ V)
ratio0 = amplitudes[0, 0] / amplitudes[0, -1]
predicted = np.log(ratio0) / np.log(abs(cn_factor[-1] / cn_factor[0]))
overtake = int(np.argmax(amplitudes[:, -1] > amplitudes[:, 0]))
assert abs(overtake - predicted) <= 1.0
lowest = int(np.argmin(energy))
assert 0 < lowest < overtake
assert abs(energy[-1] - E[-1]) < 1e-8
signs = (-1.0)**np.arange(len(x))
final = history[-1]
density_error = np.max(np.abs(final**2 - V[:, 0]**2))
assert density_error < 1e-6
assert abs(abs((signs * final) @ V[:, 0]) - 1) < 1e-9
print(f"initial |c0/ctop| = {ratio0:.4e}")
print(f"top overtakes ground: predicted {predicted:.2f}, seen step {overtake}")
print(f"lowest CN energy {energy[lowest]:.6f} hartree at step {lowest}")
print(f"CN energy at tau = {tau:.1f} a.u.:")
for n in (0, 5, 10, 20, 50, 100, 150, 200, 500, n_long):
    print(f"  step {n}: {energy[n]:.6f} hartree")
print(f"final density minus ground density, max: {density_error:.1e}")


def steps_to_ground(P):
    energies = evolve(H, P, start, 300)[1]
    assert abs(energies[-1] - E[0]) < 1e-11
    return int(np.argmax(energies - E[0] < 1e-8)), energies


tau_c = measured_critical_step(H, S)
tau_best, best_contraction = measured_best_step(H, S, tau_c)
print(f"asymptotically best CN step {tau_best:.4f} a.u., contraction {best_contraction:.4f}")
print("steps until E - E0 < 1e-8 hartree:")
print(f"  CN at asymptotically best step: {steps_to_ground(cn_step(H, S, tau_best))[0]}")
for t in (4.0, 400.0):
    P = be_step(H, S, t)
    count, energies = steps_to_ground(P)
    assert np.all(np.diff(energies) < 1e-12)
    contraction = winner_and_contraction(H, P)[1]
    print(f"  BE at {t:.0f} a.u.: {count}, contraction {contraction:.4f}")
print(f"BE large-step limit (E0-S)/(E1-S) = {(E[0]-S)/(E[1]-S):.4f}")
huge = winner_and_contraction(H, be_step(H, S, 1e6))[1]
assert abs(huge - (E[0] - S) / (E[1] - S)) < 1e-4

# ---------- grid refinement ----------
print("spacing/bohr, tau_c/a.u., best tau/a.u., steps per digit CN, BE(1000)")
rows = []
for intervals in (20, 40, 80):
    Hg = hamiltonian(intervals)[1]
    hg = L / intervals
    tc = measured_critical_step(Hg, 0.0)
    assert abs(tc / (2 * hg**2 / np.sin(np.pi * hg / L)) - 1) < 1e-7
    tb, contraction = measured_best_step(Hg, 0.0, tc)
    be_contraction = winner_and_contraction(Hg, be_step(Hg, 0.0, 1000.0))[1]
    rows.append((hg, tc, tb, -1 / np.log10(contraction),
                 -1 / np.log10(be_contraction)))
    print("  {:.3f}, {:.4f}, {:.4f}, {:.2f}, {:.3f}".format(*rows[-1]))
for a, b in zip(rows, rows[1:]):
    assert abs(a[1] / b[1] - 2) < 0.05 and abs(a[2] / b[2] - 2) < 0.05
    assert abs(b[3] / a[3] - 2) < 0.05 and abs(b[4] / a[4] - 1) < 0.02

# ---------- role of the reference energy ----------
e_win, contraction = winner_and_contraction(H, cn_step(H, E[0], 400.0))
asymptote = 1 - 4 / (400.0 * (E[-1] - E[0]))
assert abs(e_win - E[0]) < 1e-8 and abs(contraction - asymptote) < 2e-6
print(f"S = E0, CN at 400 a.u.: selects {e_win:.6f} hartree,")
print(f"  contraction {contraction:.6f}, "
      f"steps per digit {-1/np.log10(contraction):.0f}")
S_gap = 0.5 * (E[0] + E[1])
for t in (4.0, 40.0, 400.0):
    P = cn_step(H, S_gap, t)
    factors = np.abs(np.diag(V.T @ P @ V))
    assert factors[0] > 1 and np.all(factors[1:] < 1)
    assert abs(winner_and_contraction(H, P)[0] - E[0]) < 1e-8
S_high, t_high = 0.3, 20.0
assert E[1] < S_high < E[2]
cn_win = winner_and_contraction(H, cn_step(H, S_high, t_high))[0]
be_win = winner_and_contraction(H, be_step(H, S_high, t_high))[0]
assert abs(cn_win - E[1]) < 1e-8 and abs(be_win - E[1]) < 1e-8
print(f"S = {S_high:.1f} hartree, tau = {t_high:.0f} a.u.: "
      f"CN {cn_win:.6f}, BE {be_win:.6f} hartree")
print("OK")
```

Printed output:

```
box length 10.0 bohr, spacing 0.50 bohr, 19 points
reference energy S = 0.0 hartree
E0 = 0.049247 hartree = 1.3401 eV
E1 = 0.195774 hartree
E below top = 7.804226 hartree
Etop = 7.950753 hartree = 216.351 eV
factors at tau = 4.0 a.u.: x, CN, BE, exact exp(-x)
  E0: 0.1970, 0.82068, 0.83543, 8.21e-01
  E1: 0.7831, 0.43725, 0.56082, 4.57e-01
  below top: 31.2169, -0.87958, 0.03104, 2.77e-14
  top: 31.8030, -0.88167, 0.03049, 1.54e-14
second potential: S = -0.2345 hartree, E0 = 0.0655 hartree
  critical step measured 0.99101, formula 0.99101 a.u.
initial |c0/ctop| = 2.6065e+04
top overtakes ground: predicted 141.84, seen step 142
lowest CN energy 0.049302 hartree at step 10
CN energy at tau = 4.0 a.u.:
  step 0: 0.069565 hartree
  step 5: 0.049360 hartree
  step 10: 0.049302 hartree
  step 20: 0.049331 hartree
  step 50: 0.050904 hartree
  step 100: 0.791190 hartree
  step 150: 7.601549 hartree
  step 200: 7.760780 hartree
  step 500: 7.835491 hartree
  step 8000: 7.950753 hartree
final density minus ground density, max: 5.5e-09
asymptotically best CN step 1.6031 a.u., contraction 0.7886
steps until E - E0 < 1e-8 hartree:
  CN at asymptotically best step: 31
  BE at 4 a.u.: 19, contraction 0.6713
  BE at 400 a.u.: 6, contraction 0.2610
BE large-step limit (E0-S)/(E1-S) = 0.2515
spacing/bohr, tau_c/a.u., best tau/a.u., steps per digit CN, BE(1000)
  0.500, 3.1962, 1.6031, 9.70, 1.687
  0.250, 1.5932, 0.7972, 19.51, 1.681
  0.125, 0.7960, 0.3981, 39.07, 1.680
S = E0, CN at 400 a.u.: selects 0.049247 hartree,
  contraction 0.998735, steps per digit 1819
S = 0.3 hartree, tau = 20 a.u.: CN 0.195774, BE 0.195774 hartree
OK
```
